\textbf{Problem.} I model a Mo$^{5+}$ octahedron of Ba$_2$YMoO$_6$ as an isolated $\Gamma_8$ quartet (effective $J=3/2$) coupled linearly to one harmonic $t_2$ vibration:
\begin{equation}
H=\sum_{a=x,y,z}\left(\frac{P_a^2}{2M}+\frac{M\omega^2Q_a^2}{2}+VQ_aT_a\right),\qquad T_x=\frac{J_yJ_z+J_zJ_y}{\sqrt3},
\end{equation}
with $T_y,T_z$ cyclic and angular momenta in units of $\hbar$. I assume $M=16$ amu, $\hbar\omega=30$ meV and $V=1.0$ eV/\AA, so the results are the model's. I want the ground energy, its degeneracy and the first rotational gap.

\textbf{Solution.} I set $\mathbf Q=\ell\mathbf q$ and $E=\hbar\omega\,\varepsilon$, with
\begin{equation}
\ell=\frac{\hbar}{\sqrt{M\hbar\omega}}=0.0933\ \text{\AA},\qquad k=\frac{V\ell}{\hbar\omega}=\frac{93.3\ \text{meV}}{30\ \text{meV}}=3.11.
\end{equation}

The $T_a$ anticommute and square to one. Hence $-iT_xT_yT_z$ commutes with them and squares to one. The explicit $J=3/2$ matrices show that it is traceless, so its eigenvalues $\pm1$ each occur twice. On its two eigenspaces I can choose $T_a=\pm\sigma_a$ (Pauli matrices):
\begin{equation}
\frac{H_\pm}{\hbar\omega}=-\frac12\nabla_q^2+\frac{q^2}{2}\pm k\,\mathbf q\cdot\boldsymbol\sigma .
\end{equation}
Inversion of $\mathbf q$ exchanges the blocks, so their spectra coincide. Each conserves $\mathbf j=\mathbf L+\boldsymbol\sigma/2$, where $\mathbf L$ is the vibrational angular momentum. Thus $j$ is half-integer, with degeneracy $2(2j+1)$.

Let $\kappa=j+1/2$. The odd-parity scalar $\hat{\mathbf q}\cdot\boldsymbol\sigma$ exchanges the spinor harmonics $\Omega_l$ with $l=\kappa-1$ and $l=\kappa$; I choose phases making its matrix element $+1$. With $\psi=(f\Omega_{\kappa-1}+g\Omega_\kappa)/q$, $f(0)=g(0)=0$ and $h_0=(-\partial_q^2+q^2)/2$, the block $H_+$ gives
\begin{equation}
\begin{aligned}
\left[h_0+\frac{\kappa(\kappa-1)}{2q^2}\right]f+kq\,g&=\varepsilon f,\\
\left[h_0+\frac{\kappa(\kappa+1)}{2q^2}\right]g+kq\,f&=\varepsilon g.
\end{aligned}
\end{equation}
Both centrifugal terms grow with $\kappa$, so by the variational principle the ground level has $j=1/2$ and is fourfold.

The combinations $u=(f-g)/\sqrt2$ and $v=(f+g)/\sqrt2$ belong to the lower and upper adiabatic sheets. The first obeys
\begin{equation}
\left[h_0-kq+\frac{\kappa^2}{2q^2}\right]u-\frac{\kappa}{2q^2}\,v=\varepsilon u,
\end{equation}
and the second the same equation with $u\leftrightarrow v$, $k\to-k$.

The lower-sheet spinor $\chi=(-e^{-i\phi}\sin(\theta/2),\cos(\theta/2))^T$ has Berry connection $i\chi^\dagger d\chi=\sin^2(\theta/2)\,d\phi$. Its flux is $2\pi$: a monopole of strength $1/2$ at $q=0$. Accordingly,
\begin{equation}
\frac{\kappa^2}{2q^2}=\frac{j(j+1)-1/4}{2q^2}+\frac{1}{4q^2}
\end{equation}
is the monopole's rotational energy plus the diagonal correction $(|\nabla\chi|^2-|\chi^\dagger\nabla\chi|^2)/2$.

For large $k$ at fixed $\kappa$, I expand about the trough, $q=k+x$. The radial ground state has $\langle x\rangle=0$ and $\langle x^2\rangle=1/2$, so first-order perturbation theory in the centrifugal term gives
\begin{equation}
\frac{E_j}{\hbar\omega}=-\frac{k^2}{2}+\frac12+\frac{(j+1/2)^2}{2k^2}+\frac{3(j+1/2)^2}{4k^4}+O(k^{-6}).
\end{equation}
The term $-\kappa^2x/k^3$ and the coupling $-\kappa/(2k^2)$ across the sheet separation $2k^2$ contribute in second order, at $k^{-6}$.

The trough has radius $k\ell=0.290$ \AA\ and depth $k^2\hbar\omega/2=145.1$ meV. Through order $k^{-4}$, the fourfold ground level lies at $E_{1/2}=-128.4$ meV, and the eightfold $j=3/2$ level is higher by
\begin{equation}
\Delta=\hbar\omega\left(\frac{3}{2k^2}+\frac{9}{4k^4}\right)=4.65\ \text{meV}+0.72\ \text{meV}=5.37\ \text{meV}.
\end{equation}

\textbf{Check.} In oscillator states with $\kappa-1+n$ quanta ($n=0,1,\dots$), alternating between $l=\kappa-1$ and $l=\kappa$, the radial equations become a symmetric tridiagonal matrix. With suitable signs,
\begin{equation}
A_{nn}=n+\kappa+\frac12,\qquad A_{n,n+1}=k\sqrt{\frac{n+1}{2}+\kappa\,\frac{1+(-1)^n}{2}} .
\end{equation}
Diagonalising with 40 states for each $j$, I obtain $E_{1/2}=-128.3$ meV and $\Delta=5.12$ meV. Against this value, the $k^{-4}$ term reduces the error of the gap from 9.1\% to 5.0\%.